# From Knudsen pressure to equilibrium vapour pressure: the Whitman-Motzfeldt correction

**Q.** A Knudsen cell is supposed to contain vapour in equilibrium with its sample. I weigh the cell, find the rate at which molecules leave through the orifice, and convert that rate to a pressure. Why should this pressure need correcting?

**A.** Because a cell that loses molecules is not in equilibrium. In a steady state the sample must evaporate more than it takes back, and the difference must travel through the cell body to the lid. Both processes need a departure from equilibrium. If the sample evaporates reluctantly, the departure can be large even with a small orifice.

Take an isothermal cylinder at temperature \(T\). A flat sample covers its floor, of area \(A\), and the lid has a central orifice of area \(a\). The vapour has one species, of molecular mass \(m\), and is so thin that molecules meet walls and not each other. The walls re-emit every molecule diffusely, without storing or supplying vapour. Nothing enters from outside, and no material creeps along the surfaces.

**Q.** Then begin with the conversion from a rate to a pressure.

**A.** Let \(n\) be the number density of a gas in equilibrium. Only molecules with positive normal velocity \(v\) cross a plane upwards, so the one-sided flux is

\[
\Phi=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv
=n\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}} .
\]

With \(n=p/kT\) this becomes

\[
\Phi=\frac{p}{\sqrt{2\pi mkT}} .
\]

Let \(C\) be the probability that a molecule entering the orifice gets through it; \(C=1\) for a knife edge, and \(C<1\) for a channel, which sends some molecules back. If \(N\) molecules are lost per second, the Knudsen pressure is defined by

\[
p_K=\frac{N\sqrt{2\pi mkT}}{Ca}. \tag{1}
\]

It is the pressure of an equilibrium gas that would produce the observed loss. Whether it equals the equilibrium vapour pressure \(p_{eq}\) is the question.

**Q.** If the cell is out of equilibrium, which pressure do you use inside it?

**A.** None. I follow one-sided fluxes, each multiplied by \(\sqrt{2\pi mkT}\) so that it has the unit of pressure. Just above the sample, \(U_1\) goes up and \(D_1\) comes down. Just below the lid, \(U_2\) goes up and \(D_2\) comes down. In equilibrium all four would equal \(p_{eq}\). Here they differ, and none of them is a thermodynamic pressure.

**Q.** What does the sample do to these fluxes?

**A.** It evaporates a flux \(\alpha p_{eq}\), where \(\alpha\) is the evaporation coefficient. Of the arriving flux \(D_1\), a fraction \(\alpha_c\) condenses and the rest is re-emitted diffusely. Hence \(U_1=\alpha p_{eq}+(1-\alpha_c)D_1\). In equilibrium \(U_1=D_1=p_{eq}\), which gives \(1=\alpha+1-\alpha_c\), so \(\alpha_c=\alpha\). I assume that both coefficients keep this common value when the vapour is undersaturated. That is a property of the surface which the balance cannot guarantee. With it,

\[
U_1=\alpha p_{eq}+(1-\alpha)D_1 . \tag{2}
\]

**Q.** And the cell body? A molecule may strike the side wall many times.

**A.** Those collisions are collected in one number. Let \(W\) be the probability that a molecule entering one end of the cylinder, uniformly over the cross-section and with a cosine distribution of directions, leaves by the other end. The two directions have the same \(W\): in equilibrium equal fluxes enter the two equal end areas, and the net transfer must vanish.

The upward flux at the lid consists of molecules transmitted from below and molecules sent down by the lid that have turned back. The downward flux at the sample has the corresponding two parts:

\[
U_2=WU_1+(1-W)D_2,\qquad D_1=(1-W)U_1+WD_2 . \tag{3}
\]

Subtract \(D_2\) from the first equation, and subtract the second from \(U_1\):

\[
U_2-D_2=WU_1-WD_2,\qquad U_1-D_1=WU_1-WD_2 .
\]

The net flux is therefore the same at both ends, as conservation of molecules requires:

\[
U_1-D_1=U_2-D_2=W(U_1-D_2). \tag{4}
\]

**Q.** You have slipped something in. The flux coming down from a lid with a hole in the middle is not uniform, and the flux arriving from a long tube is not cosine-distributed.

**A.** That is the one approximation in the balance beyond the physical assumptions already listed. Equations (3) treat the flux entering each end of the body as uniform and cosine-distributed, and the step at the lid will treat the flux arriving there in the same way. I call this the closure. What follows is exact for the balance with this closure and approximate for a real cylinder.

**Q.** I shall hold you to that. What happens at the lid?

**A.** Of the molecules arriving at the lid, a fraction \(a/A\) enters the orifice, and a fraction \(C\) of those escapes. The escaping fraction is

\[
f=\frac{Ca}{A},
\]

and everything else returns, including molecules turned back in the orifice channel:

\[
D_2=(1-f)U_2 . \tag{5}
\]

The loss is \(N=AfU_2/\sqrt{2\pi mkT}=CaU_2/\sqrt{2\pi mkT}\). Comparison with (1) gives \(U_2=p_K\). The Knudsen pressure thus measures the upward flux at the lid, and the remaining task is to work back to the sample.

**Q.** Do it without skipping steps.

**A.** By (5), the net flux is \(U_2-D_2=fp_K\). Equation (4) then gives \(U_1-D_2=fp_K/W\), so

\[
U_1=D_2+\frac{f}{W}p_K=p_K\left(1-f+\frac fW\right). \tag{6}
\]

Equation (4) also gives \(D_1=U_1-fp_K\). Insert this into (2):

\[
U_1=\alpha p_{eq}+(1-\alpha)U_1-(1-\alpha)fp_K .
\]

Move the term in \(U_1\) to the left, where \(U_1-(1-\alpha)U_1=\alpha U_1\), and divide by \(\alpha\):

\[
p_{eq}=U_1+\left(\frac1\alpha-1\right)fp_K . \tag{7}
\]

Finally, substitute (6):

\[
p_{eq}=p_K\left(1-f+\frac fW+\frac f\alpha-f\right),
\]

which is the Whitman-Motzfeldt correction,

\[
\boxed{\,p_{eq}=p_K\left[1+f\left(\frac1\alpha+\frac1W-2\right)\right]\,} \tag{8}
\]

**Q.** The \(-2\) looks like bookkeeping. Has it a meaning?

**A.** Follow the drops from \(p_{eq}\) to \(p_K\), each in units of the net flux \(fp_K\). From \(p_{eq}\) to \(U_1\) the drop is \(1/\alpha-1\), by (7). From \(U_1\) to \(D_2\) it is \(1/W\). But the lid is characterized by \(U_2=p_K\), which is higher than \(D_2\) by one unit, so the drop from \(U_1\) to \(p_K\) is \(1/W-1\). Each process contributes the excess of its inverse probability over one. If \(\alpha=W=1\), every molecule leaving the sample reaches the lid directly and every returning one condenses. Then \(U_1=U_2=p_{eq}\), and no correction is needed.

Dividing (8) by \(fp_K\) gives resistances in series:

\[
\frac{p_{eq}}{fp_K}=\frac1f+\frac1W+\frac1\alpha-2 .
\]

**Q.** So a small orifice cures everything?

**A.** Define \(K=1/\alpha+1/W-2\). The condition for a small correction is \(fK\ll1\), not merely \(f\ll1\). For fixed \(\alpha\) and \(W\), \(p_K\to p_{eq}\) as \(f\to0\).

The opposite case is a very reluctant sample, with \(\alpha\ll f\) and \(\alpha\ll W\). Then \(1/\alpha\) dominates the series sum, so \(fp_K\approx\alpha p_{eq}\), and

\[
N=\frac{Afp_K}{\sqrt{2\pi mkT}}\approx\frac{\alpha Ap_{eq}}{\sqrt{2\pi mkT}} .
\]

The loss no longer depends on the orifice: almost every molecule that evaporates escapes before it condenses again. The weighing then determines the product \(\alpha p_{eq}\) and says little about \(p_{eq}\) itself. Free evaporation, \(f=W=1\), gives \(p_K=\alpha p_{eq}\) directly from (8).

**Q.** Show me numbers.

**A.** Take a cell of radius 5 mm and free depth 20 mm, with a knife-edged orifice of radius 1.5 mm. The vapour parameters are rough values for solid antimony evaporating as Sb\(_4\): 690 K, \(p_{eq}=0.05\) mTorr and \(\alpha=0.2\). For this cell body \(W=0.3566\). The orifice fraction is \(f=(1.5/5)^2=0.09\), and

\[
K=\frac1{0.2}+\frac1{0.3566}-2=5.00+2.80-2=5.80 .
\]

The correction factor is \(1+0.09\times5.80=1.52\).

The weight loss is simulated, not measured, and it is not generated from (8). All surfaces of the cell are divided into rings, and the diffuse exchange between every pair of rings is solved. This keeps the nonuniform fluxes that the closure discards. The outflow is 0.6617 of the outflow at equilibrium pressure, or 0.413 mg/h. Equation (1) turns it into \(p_K=0.0331\) mTorr, about one third below the true pressure. The correction gives

\[
p_{eq}\approx0.03308\ \text{mTorr}\times1.5224=0.0504\ \text{mTorr}=6.7\ \text{mPa}.
\]

This is 0.7 % above the input pressure.

**Q.** Why should I trust the ring calculation more than your formula?

**A.** It was tested by a different route. Suppose the cell stood in its own equilibrium vapour. Detailed balance would then make the number of molecules that evaporate and escape equal to the number that enter from outside and condense. The outflow, divided by the equilibrium flux through the orifice, is therefore the probability that an entering molecule is captured by the sample. Random paths of entering molecules give \(0.6618\pm0.0012\), against 0.6617 from the rings. The same comparison for the open cylinder gives \(W=0.3568\pm0.0012\), against 0.3566. Doubling the number of rings changes the outflow by 0.0015 %.

**Q.** One favourable cell proves little.

**A.** In the same cell, orifices of radius 0.5, 1.0, 1.5 and 2.0 mm were combined with \(\alpha=0.05\), 0.2 and 1. The largest error of the corrected pressure, relative to the input, was 1.5 %. For the 1.5 mm orifice, the slope of \(p_{eq}/p_K\) against \(1/\alpha\), taken between \(\alpha=0.1\) and 0.2, was 1.0001 times \(f\). In this deep cell, then, the evaporation term of (8) is accurate, and the error lies in the transport between sample and lid.

An orifice with a channel tests the factor \(C\). With radius 1.5 mm and length 0.5 mm, \(C=0.858\) and \(f=0.0772\). The formula gives \(p_{eq}/p_K=1.448\), and the random paths give \(1.433\pm0.003\). The formula is about 1 % high.

**Q.** Its errors seem to have a sign.

**A.** At \(\alpha=0.2\) they do. The corrected pressures for the four knife-edged orifices are 0.05006, 0.05021, 0.05037 and 0.05048 mTorr, so the overcorrection grows with the orifice over this range. These runs show that the closure overcorrects here, but they do not isolate the cause.

**Q.** Now find me a case where the closure breaks.

**A.** Keep the cell radius, the 1.5 mm orifice and \(\alpha=0.2\), but reduce the free depth to 0.25 mm. Now \(W=0.976\), and (8) predicts \(p_K/p_{eq}=0.734\). The ring calculation gives about 0.334; the third digit is sensitive to the ring grid. A pressure corrected by the formula would be \(0.334/0.734=0.46\) of the true one.

The limit of vanishing depth shows why. The sample patch facing the orifice then receives nothing back, because whatever it sends up escapes. It emits \(\alpha p_{eq}\), so \(p_K\to\alpha p_{eq}=0.2\,p_{eq}\). The formula, with \(W\to1\), gives instead

\[
\frac{p_K}{p_{eq}}\to\frac1{1+0.09(5-1)}=0.735 ,
\]

because it spreads the missing return flux over the whole sample. The computed 0.334 lies between these two values: at finite depth, vapour from the surrounding sample also reaches the orifice. An overfilled cell with a reluctant sample should therefore not be corrected with (8).

**Q.** There is a more practical difficulty. You used \(\alpha\) to find \(p_{eq}\). Who gives me \(\alpha\)?

**A.** One orifice cannot supply both. Use several, with the same sample, temperature and filling level, so that \(\alpha\), \(p_{eq}\) and \(W\) stay fixed. Dividing (8) by \(p_{eq}p_K\) gives a straight line in \(f\):

\[
\frac1{p_K}=\frac1{p_{eq}}+\frac K{p_{eq}}f . \tag{9}
\]

The inverse intercept is \(p_{eq}\), and the slope divided by the intercept is \(K\). For the four simulated orifices, \(p_K\) falls from 0.0473 to 0.0408, 0.0331 and 0.0262 mTorr as the radius grows. A straight-line fit gives \(p_{eq}=0.0500\) mTorr and \(K=5.69\). Then

\[
\frac1\alpha=K+2-\frac1W=5.69+2-2.80=4.89,\qquad \alpha=0.204 .
\]

**Q.** The pressure comes out better than \(\alpha\).

**A.** Yes: the fitted pressure is within 0.1 % of the input, while \(\alpha\) is 2 % high. The intercept refers to a closed orifice, where the closure error vanishes together with the correction. The slope carries that error in full. This holds only where \(1/p_K\) is really close to linear in \(f\) over the orifices used, as it is in this deep cell. With the same four orifices and \(\alpha=0.2\), the fitted pressure stays within 0.1 % for depths from 5 to 20 mm, but it is 0.6 % low at 2.5 mm, 9 % low at 1 mm and about half the true value at 0.25 mm. Since \(1/\alpha=K+2-1/W\), a small error \(\delta K\) at fixed \(W\) produces

\[
\frac{\delta\alpha}{\alpha}\approx-\alpha\,\delta K .
\]

Here \(\delta K=5.69-5.80=-0.11\), so the shift is \(0.2\times0.11\approx2\) %, as found. The same \(\delta K\) would matter about five times more for \(\alpha\) near one. The line also cannot separate \(1/\alpha\) from \(1/W\), so \(W\) must be known independently. These simulated data have no weighing noise; real scatter would widen the uncertainty of both results.

**Q.** And how close is this to a real antimony cell?

**A.** The temperature, pressure and \(\alpha\) are meant to have the right rough size, and no more. The geometry is that of a simple cylindrical cell, and the 1.5 mm orifice is wide enough to make the correction large: \(fK=0.52\). A conical crucible has ends of unequal area, so the single \(W\) in (3) does not describe it, and (8) should not be carried over to it unchanged. For the numbers of the 1.5 mm orifice, the neglected effects can be sized as follows.

- **Uncertain \(\alpha\).** Taking 0.3 instead of 0.2, with the measured \(p_K\) fixed, lowers the corrected pressure by 10 %. Roughness acts in this direction: a molecule re-emitted inside a pit may strike the sample again before leaving, which raises the effective \(\alpha\).
- **Temperature.** With a rough heat of sublimation of 2 eV per molecule, an error of 1 K changes the equilibrium pressure by 5 %. An isothermal cell is thus a demanding assumption.
- **A second species.** Suppose, generously, that 5 % of the equilibrium pressure is Sb\(_2\), with the same evaporation coefficient as Sb\(_4\); the real share at 690 K is probably below 1 %, and the effect scales with it. Its mass flux per unit pressure is only \(1/\sqrt2\) times that of Sb\(_4\). Interpreting the weight loss as pure Sb\(_4\) then lowers \(p_K\) by \(0.05(1-0.707)=1.5\) %.
- **Gas collisions.** For a rough molecular diameter of 0.7 nm the mean free path is about 660 mm, and the cell depth is 3 % of it. If \(1/W\) changed by that fraction, the corrected pressure would move by 0.5 %. This is an order-of-magnitude estimate, since the change in \(1/W\) is assumed and not calculated.
- **Evaporative cooling.** If the net heat of evaporation is replaced only by radiation from black surroundings at the cell temperature, a sample of emissivity 0.5 cools by about 0.02 K. The equilibrium pressure falls by less than 0.1 %.

Among these, the change in \(\alpha\) and a temperature error of 1 K have the largest effects, both well above the 0.7 % error of the formula itself. In a cell deep enough for the closure to hold, several orifices address the first, because the intercept of (9) does not require \(\alpha\); in an overfilled cell the extrapolation fails together with (8). They do not address the second: a thermometer error common to all runs leaves the line straight and assigns its pressure to the wrong temperature. The numerical output below lists the values used here.

## Computed results

```
temperature (input, rough) = 690 K
equilibrium pressure (input, rough) = 0.0500 mTorr
evaporation coefficient (input, rough) = 0.20
Sb4 mass = 487.04 u
cell radius, free depth = 5.0, 20.0 mm
cell transmission W, rings = 0.3566
cell transmission W, Monte Carlo = 0.3568 +- 0.0012
equilibrium one-sided flux = 3.030e+19 molecules/(m2 s)
thin orifices: radius mm | f | p_K mTorr | corrected p mTorr
  0.5 | 0.0100 | 0.04732 | 0.05006
  1.0 | 0.0400 | 0.04075 | 0.05021
  1.5 | 0.0900 | 0.03308 | 0.05037
  2.0 | 0.1600 | 0.02617 | 0.05048
main orifice radius = 1.5 mm
main orifice: simulated mass loss = 0.4126 mg/h
main orifice: p_K = 0.03308 mTorr
main orifice: K = 1/alpha+1/W-2 = 5.8042
main orifice: correction factor = 1.5224
main orifice: corrected p = 0.05037 mTorr = 6.715 mPa
main orifice: error of corrected p = 0.73 %
main orifice p_K/p_eq: rings 0.6617, Monte Carlo 0.6618 +- 0.0012
grid shift on doubling the rings = 0.0015 %
worst formula error, alpha 0.05, 0.2, 1 = 1.50 %
slope of p_eq/p_K against 1/alpha, divided by f = 1.0001
four-orifice fit: p_eq = 0.05002 mTorr
four-orifice fit: K = 5.6938
four-orifice fit: alpha = 0.2045
channel orifice: length = 0.5 mm, C = 0.8576, f = 0.0772
channel orifice p_eq/p_K: formula 1.4480, Monte Carlo 1.4330 +- 0.0030
shallow cell: depth = 0.25 mm, W = 0.9756
shallow cell p_K/p_eq: formula 0.7341, rings 0.3345
rough inputs: diameter 0.7 nm, heat 2.0 eV, emissivity 0.5
mean free path = 656 mm, depth/path = 0.0305
p_eq shift if 1/W changes by that fraction = 0.51 %
evaporative cooling of sample = 0.0155 K, pressure change -0.076 %
pressure change for +1 K = 4.99 %
p_K shift if 5 % of pressure is Sb2 = -1.46 %
corrected p shift if alpha is taken as 0.3 = -9.85 %
```
